# How misfit strain sets the cracking thickness of AlGaN on GaN: a program that tests the result

```python
# Result under test: a channel crack through a film of thickness h under
# equibiaxial tensile strain e releases G = Z*s^2*h/Ep per crack area, s = M*e.
# Griffith balance G = Gamma gives h_c = Gamma*Ep/(Z*s^2): doubling e divides
# h_c by four at fixed elastic constants, Gamma and crack shape.
# M: biaxial modulus, Ep: plane-strain modulus, Gamma: energy of both surfaces.
# Axes: x opens the crack, y is the running direction, z is depth (c axis).
# Units: GPa and nm, so that 1 GPa*nm = 1 J/m^2.
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import bmat, csr_matrix, kron
from scipy.sparse.linalg import spsolve


def graded(length, first, growth):
    """Element edges from 0 to length, growing geometrically from 0."""
    count = int(np.ceil(np.log(1 + length * (growth - 1) / first)
                        / np.log(growth)))
    p = growth ** np.arange(count + 1) - 1.0
    return length * p / p[-1]


def line_matrices(edges, weight):
    """Weighted integrals of N*N, N'*N' and N'*N for quadratic elements."""
    t, w = np.polynomial.legendre.leggauss(3)
    n = np.array([t * (t - 1) / 2, 1 - t * t, t * (t + 1) / 2])
    dn = np.array([t - 0.5, -2 * t, t + 0.5])
    size = np.diff(edges)
    idx = 2 * np.arange(len(size))[:, None] + np.arange(3)
    rows = np.repeat(idx, 3, axis=1).ravel()
    cols = np.tile(idx, (1, 3)).ravel()
    total = 2 * len(size) + 1

    def build(local, factor):
        values = (factor[:, None] * local.ravel()[None, :]).ravel()
        return csr_matrix((values, (rows, cols)), shape=(total, total))

    return (build((n * w) @ n.T, weight * size / 2),
            build((dn * w) @ dn.T, weight * 2 / size),
            build((dn * w) @ n.T, weight))


def released_energy(film, base, stress, h, depth, body,
                    growth=1.5, first=0.005, buried=False):
    """Elastic energy released per crack length (GPa nm^2).

    film, base: dicts of stiffnesses; stress acts in 0 < z < h before cracking.
    The half body 0 < x < body is solved and the result doubled by symmetry.
    buried=True mirrors the body at z = 0, which makes a crack of length 2*depth
    and returns the energy of its half z > 0.
    """
    x = graded(body, first * depth, growth)
    upper = depth - graded(depth, first * depth, growth)[::-1]
    tip = len(upper) - 1
    lower = depth + graded(body - depth, first * depth, growth)[1:]
    z = np.concatenate([upper, lower])
    if depth > h * (1 + 1e-9):
        z[1 + np.argmin(abs(z[1:tip] - h))] = h
    in_film = (z[1:] + z[:-1]) / 2 < h
    mx, sx, dx = line_matrices(x, np.ones(len(x) - 1))
    zm = {k: line_matrices(z, np.where(in_film, film[k], base[k]))
          for k in ("11", "13", "33", "44")}
    kuu = kron(sx, zm["11"][0]) + kron(mx, zm["44"][1])
    kww = kron(mx, zm["33"][1]) + kron(sx, zm["44"][0])
    kuw = kron(dx, zm["13"][2].T) + kron(dx.T, zm["44"][2])
    stiffness = bmat([[kuu, kuw], [kuw.T, kww]]).tocsr()
    nx, nz = mx.shape[0], 2 * len(z) - 1
    # work of the initial film stress on the added displacement
    film_load = line_matrices(z, stress * in_film)[0] @ np.ones(nz)
    load = np.concatenate([np.kron(dx @ np.ones(nx), film_load),
                           np.zeros(nx * nz)])
    fix_u = np.zeros((nx, nz), bool)
    fix_w = np.zeros((nx, nz), bool)
    fix_u[0, 2 * tip:] = True
    fix_u[-1, :] = True
    fix_w[:, -1] = True
    if buried:
        fix_w[:, 0] = True
    free = np.flatnonzero(~np.concatenate([fix_u.ravel(), fix_w.ravel()]))
    u = spsolve(stiffness[free][:, free].tocsc(), -load[free],
                permc_spec="MMD_AT_PLUS_A")
    change_half = 0.5 * u @ (stiffness[free][:, free] @ u) + load[free] @ u
    return -2 * change_half


def biaxial(c):
    return c["11"] + c["12"] - 2 * c["13"] ** 2 / c["33"]


def plane_strain(c):
    return c["11"] - c["13"] ** 2 / c["33"]


# Rough typical inputs
gan = {"11": 390.0, "12": 145.0, "13": 105.0, "33": 400.0, "44": 105.0}
aln = {"11": 400.0, "12": 140.0, "13": 110.0, "33": 370.0, "44": 115.0}
misfit_per_al = 0.024       # tensile misfit strain of AlN on GaN
gamma_gan = 4.0             # J/m^2, both surfaces
gamma_aln = 5.0             # J/m^2, both surfaces
al_low, al_high = 0.15, 0.30
barrier = 25.0              # nm
body = 12000.0              # nm, half width and depth of the fixed body

# Moduli against the inverted stiffness matrix
M, Ep = biaxial(gan), plane_strain(gan)
s = np.linalg.inv(np.array([[gan["11"], gan["12"], gan["13"]],
                            [gan["12"], gan["11"], gan["13"]],
                            [gan["13"], gan["13"], gan["33"]]]))
assert abs(M * (s[0, 0] + s[0, 1]) - 1) < 1e-10
assert abs(Ep * (s[0, 0] - s[0, 1] ** 2 / s[0, 0]) - 1) < 1e-10

# Solver against the buried Griffith crack in an isotropic body
young, nu = 300.0, 0.25
lam = young * nu / ((1 + nu) * (1 - 2 * nu))
mu = young / (2 * (1 + nu))
iso = {"11": lam + 2 * mu, "12": lam, "13": lam, "33": lam + 2 * mu, "44": mu}
Ep_iso = young / (1 - nu ** 2)
z_buried = released_energy(iso, iso, 1.0, 1.0, 1.0, 60.0, buried=True) * Ep_iso
assert abs(z_buried / (np.pi / 2) - 1) < 0.005   # mesh and finite body
z_iso = released_energy(iso, iso, 1.0, 1.0, 1.0, 60.0) * Ep_iso

# Shape number Z for GaN constants, with mesh and body convergence
Z = released_energy(gan, gan, 1.0, 1.0, 1.0, 60.0) * Ep
Z_fine = released_energy(gan, gan, 1.0, 1.0, 1.0, 60.0,
                         growth=1.25, first=0.00125) * Ep
Z_wide = released_energy(gan, gan, 1.0, 1.0, 1.0, 120.0) * Ep
assert abs(Z_fine / Z - 1) < 0.005 and abs(Z_wide / Z - 1) < 0.005

# Energy balance solved numerically in one body of fixed size
e_low, e_high = misfit_per_al * al_low, misfit_per_al * al_high


def balance(h, strain):
    return released_energy(gan, gan, M * strain, h, h, body) / h - gamma_gan


root_low = brentq(balance, 20.0, 800.0, args=(e_low,), xtol=0.01)
root_high = brentq(balance, 20.0, 800.0, args=(e_high,), xtol=0.01)


def critical(strain):
    return gamma_gan * Ep / (Z * (M * strain) ** 2)


h_low, h_high = critical(e_low), critical(e_high)
assert abs(root_low / h_low - 1) < 0.01      # finite body and mesh
assert abs(root_high / h_high - 1) < 0.01
assert abs(root_low / root_high - 4) < 0.04
assert balance(1.2 * root_low, e_low) > 0 > balance(0.8 * root_low, e_low)

# Crack allowed to cut into GaN of the same fracture energy
depths = np.linspace(1.0, 1.5, 11)
mean_release = np.array([released_energy(gan, gan, 1.0, 1.0, d, 60.0) / d
                         for d in depths])
best = int(np.argmax(mean_release))
assert 0 < best < len(depths) - 1
deep_gain = mean_release[best] / mean_release[0]
deep_pair = [released_energy(gan, gan, 1.0, h, depths[best] * h, body)
             for h in (200.0, 50.0)]
assert abs(deep_pair[0] / deep_pair[1] / 16 - 1) < 0.01

# Composition-dependent constants and fracture energy, film on GaN
h_alloy = []
for al in (al_low, al_high):
    alloy = {k: (1 - al) * gan[k] + al * aln[k] for k in gan}
    gamma = (1 - al) * gamma_gan + al * gamma_aln
    sigma = biaxial(alloy) * misfit_per_al * al
    h_alloy.append(gamma / released_energy(alloy, gan, sigma, 1.0, 1.0, 60.0))

# Additional strains (rough sizes)
expansion_gap = 1.4e-6      # 1/K, GaN minus AlN, in the plane
cooling = 1000.0            # K, from growth to room temperature
e_thermal = expansion_gap * al_low * cooling
template = 1.0e-3           # strain of the GaN layer on a foreign substrate
burgers, spacing = 0.3, 1000.0   # nm, misfit arrays in both directions
e_relief = burgers / spacing

print("INPUTS (rough typical values)")
for name, c in (("GaN", gan), ("AlN", aln)):
    print(f"{name} C11,C12,C13,C33,C44: "
          + ", ".join(f"{c[k]:.0f}" for k in ("11", "12", "13", "33", "44"))
          + " GPa")
print(f"misfit strain per unit Al fraction: {misfit_per_al:.3f}")
print(f"fracture energy GaN, AlN: {gamma_gan:.1f}, {gamma_aln:.1f} J/m^2")
print(f"Al fractions: {al_low:.2f}, {al_high:.2f}")
print("FIXED-MODULUS MODEL (GaN constants)")
print(f"biaxial modulus M: {M:.1f} GPa")
print(f"plane-strain modulus E': {Ep:.1f} GPa")
print(f"misfit strains: {100*e_low:.2f} %, {100*e_high:.2f} %")
print(f"film stresses: {M*e_low:.3f}, {M*e_high:.3f} GPa")
print(f"buried crack number, computed: {z_buried:.4f}")
print(f"buried crack number, pi/2: {np.pi/2:.4f}")
print(f"Z, isotropic film (Poisson ratio {nu:.2f}): {z_iso:.3f}")
print(f"Z, GaN constants: {Z:.3f}")
print(f"shift of Z, finer mesh: {100*(Z_fine/Z-1):+.3f} %")
print(f"shift of Z, body twice as large: {100*(Z_wide/Z-1):+.3f} %")
print(f"critical thickness, formula: {h_low:.1f}, {h_high:.1f} nm")
print(f"critical thickness, energy root: {root_low:.1f}, {root_high:.1f} nm")
print(f"half width and depth of body for roots: {body:.0f} nm")
print(f"ratio of energy roots: {root_low/root_high:.3f}")
print(f"G of {barrier:.0f} nm barrier, low and high Al: "
      f"{gamma_gan*barrier/h_low:.2f}, {gamma_gan*barrier/h_high:.2f} J/m^2")
print("NEGLECTED EFFECTS")
print(f"alloy constants and fracture energy, h_c: "
      f"{h_alloy[0]:.1f}, {h_alloy[1]:.1f} nm")
print(f"ratio with alloy values: {h_alloy[0]/h_alloy[1]:.3f}")
print(f"crack into GaN, best scanned depth/h: {depths[best]:.2f}")
print(f"crack into GaN, h_c multiplied by: {1/deep_gain:.3f}")
print(f"crack into GaN, h_c: {h_low/deep_gain:.1f}, {h_high/deep_gain:.1f} nm")
print(f"expansion gap GaN-AlN: {expansion_gap:.1e} 1/K, "
      f"cooling {cooling:.0f} K")
print(f"extra tension at growth, low Al: {100*e_thermal:.3f} %")
print(f"h_c at growth, low Al: {critical(e_low+e_thermal):.1f} nm")
for offset in (template, -template):
    a, b = critical(e_low + offset), critical(e_high + offset)
    print(f"template strain {100*offset:+.1f} %: h_c {a:.1f}, {b:.1f} nm, "
          f"ratio {a/b:.2f}")
print(f"misfit arrays: Burgers part {burgers:.1f} nm, "
      f"spacing {spacing:.0f} nm")
print(f"strain relieved by arrays: {100*e_relief:.3f} %")
print(f"h_c with relief, low Al: {critical(e_low-e_relief):.1f} nm")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical values)
GaN C11,C12,C13,C33,C44: 390, 145, 105, 400, 105 GPa
AlN C11,C12,C13,C33,C44: 400, 140, 110, 370, 115 GPa
misfit strain per unit Al fraction: 0.024
fracture energy GaN, AlN: 4.0, 5.0 J/m^2
Al fractions: 0.15, 0.30
FIXED-MODULUS MODEL (GaN constants)
biaxial modulus M: 479.9 GPa
plane-strain modulus E': 362.4 GPa
misfit strains: 0.36 %, 0.72 %
film stresses: 1.728, 3.455 GPa
buried crack number, computed: 1.5690
buried crack number, pi/2: 1.5708
Z, isotropic film (Poisson ratio 0.25): 1.973
Z, GaN constants: 2.127
shift of Z, finer mesh: +0.056 %
shift of Z, body twice as large: +0.069 %
critical thickness, formula: 228.4, 57.1 nm
critical thickness, energy root: 228.4, 57.1 nm
half width and depth of body for roots: 12000 nm
ratio of energy roots: 4.004
G of 25 nm barrier, low and high Al: 0.44, 1.75 J/m^2
NEGLECTED EFFECTS
alloy constants and fracture energy, h_c: 238.3, 62.1 nm
ratio with alloy values: 3.838
crack into GaN, best scanned depth/h: 1.20
crack into GaN, h_c multiplied by: 0.954
crack into GaN, h_c: 217.8, 54.5 nm
expansion gap GaN-AlN: 1.4e-06 1/K, cooling 1000 K
extra tension at growth, low Al: 0.021 %
h_c at growth, low Al: 203.9 nm
template strain +0.1 %: h_c 139.9, 44.0 nm, ratio 3.18
template strain -0.1 %: h_c 437.9, 77.0 nm, ratio 5.69
misfit arrays: Burgers part 0.3 nm, spacing 1000 nm
strain relieved by arrays: 0.030 %
h_c with relief, low Al: 271.8 nm
finished without a failed check
```
